\section*{Kramers-paired Wannier functions and the $Z_2$ index}

I consider a two-dimensional crystal with spin-orbit coupling and time-reversal symmetry $T$, where $T^2=-1$. Two bands are separated by a gap from all others at every $\mathbf k$, so their projector $P(\mathbf k)$ is smooth. My question is whether the pair has localised Wannier functions that $T$ maps into each other.

Conventions: $\mathbf a_1,\mathbf a_2$ are the lattice vectors and $k_j=\mathbf k\cdot\mathbf a_j$, so each $k_j$ has period $2\pi$. With $|\mathbf R\rangle$ labelling the cells,
\begin{equation}
|\psi_{n\mathbf k}\rangle=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\,|\mathbf R\rangle\otimes u_n(\mathbf k),\qquad
|\mathbf R n\rangle=\int\!\frac{d^2k}{(2\pi)^2}\,e^{-i\mathbf k\cdot\mathbf R}|\psi_{n\mathbf k}\rangle .
\end{equation}
The integral runs over $-\pi<k_1,k_2\le\pi$. On the cell vectors $u$, time reversal acts as $\Theta=i\sigma_yK$, where $\sigma_y$ acts on spin and $K$ is complex conjugation. Thus $\Theta(\alpha,\beta)=(\beta^*,-\alpha^*)$ for the spin components (up, down). The Berry connection is $A_{mn}=i\langle u_m|\partial_1u_n\rangle$ with $\partial_1=\partial/\partial k_1$.

\subsection*{Problem 1: what a Kramers gauge delivers}

Suppose $u_1,u_2$ are smooth and periodic in $\mathbf k$ and obey
\begin{equation}
\psi_{2,-\mathbf k}=T\psi_{1,\mathbf k}.
\end{equation}
Show that the Wannier functions are localised Kramers pairs with a common centre. Show also that every localised set which $T$ maps onto itself, up to phases, can be brought to this form.

\paragraph{Solution.} The component of $|\mathbf 0n\rangle$ in cell $\mathbf R$ is $\int e^{i\mathbf k\cdot\mathbf R}u_n\,d^2k/(2\pi)^2$, a Fourier coefficient of a smooth periodic function. Repeated integration by parts shows that it falls faster than any power of $|\mathbf R|$. Conversely, coefficients that fall this fast sum to a smooth periodic $u_n$. So localisation, in this sense, is the same thing as a smooth periodic gauge.

Since $T$ is antilinear,
\begin{equation}
T|\mathbf R1\rangle=\int\!\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\mathbf R}\psi_{2,-\mathbf k}=|\mathbf R2\rangle .
\end{equation}
The position operator commutes with $T$ and its expectation values are real, so both functions have the same centre. Applying $T$ to the gauge condition gives the companion relation $\psi_{1,-\mathbf k}=-T\psi_{2,\mathbf k}$.

Now let $T$ permute a localised set up to phases. The choice $T|\mathbf 01\rangle=e^{i\alpha}|\mathbf R1\rangle$ would give $T^2|\mathbf 01\rangle=|2\mathbf R,1\rangle$, because $T$ commutes with translations. This contradicts $T^2=-1$. The remaining choice is $T|\mathbf 01\rangle=e^{i\alpha}|\mathbf R2\rangle$. I then rename $e^{i\alpha}|\mathbf R2\rangle$ as the second function of the home cell. This multiplies $u_2$ by $e^{i\alpha-i\mathbf k\cdot\mathbf R}$, which is smooth and periodic, and the Kramers gauge follows.

\subsection*{Problem 2: hybrid centres and an integer}

Let $X$ assign to each orbital the $\mathbf a_1$ coordinate of its cell. At fixed $k_2$, find the centres of functions localised along $\mathbf a_1$. Show that they pair up at $k_2=0$ and $k_2=\pi$, and extract an integer from their flow between these lines.

\paragraph{Solution.} On a line of fixed $k_2$ I choose a smooth frame periodic in $k_1$. A vector $\sum_nc_nu_n$ is parallel transported if $P\,\partial_1(\sum_n c_nu_n)=0$, that is $\partial_1c=iAc$. Once around the zone, this gives
\begin{equation}
c(\pi)=W(k_2)\,c(-\pi),\qquad W=\mathcal P\exp\Big(i\int_{-\pi}^{\pi}A\,dk_1\Big),
\end{equation}
with later $k_1$ to the left. Let $W$ have eigenvalues $e^{2\pi ix_j}$. I transport its orthonormal eigenvectors and multiply them by $e^{-ix_j(k_1+\pi)}$. The result is a periodic frame with $A_{ij}=x_j\delta_{ij}$. Its Fourier transforms in $k_1$ are eigenfunctions of $PXP$ with eigenvalues $x_j+n$, $n$ an integer. These are the hybrid centres, in units of $|\mathbf a_1|$.

At $k_2=0$ and $k_2=\pi$ the line is mapped onto itself by $T$, which commutes with $P$ and $X$. Because $T^2=-1$, every eigenvalue of $PXP$ is then at least doubly degenerate, so $x_1=x_2$ modulo 1. Following both centres continuously, I define
\begin{equation}
D=\big[x_1-x_2\big]_{k_2=\pi}-\big[x_1-x_2\big]_{k_2=0},\qquad \nu=D\bmod 2 .
\end{equation}
This $\nu$ is my definition of the $Z_2$ index. If the centres meet on the way with $x_1-x_2=m$, exchanging their labels beyond that point replaces the later difference by $2m$ minus itself. The parity is unchanged. For odd $\nu$ the two centres that start as partners at $k_2=0$ end an odd number of cells apart, so each meets a periodic image of the other at $k_2=\pi$: they switch partners.

\subsection*{Problem 3: the obstruction}

Show that a smooth periodic Kramers gauge forces $\nu=0$. What remains possible for $\nu=1$?

\paragraph{Solution.} In the Kramers gauge $u_2(-\mathbf k)=\Theta u_1(\mathbf k)$ and $u_1(-\mathbf k)=-\Theta u_2(\mathbf k)$. I use $\langle\Theta a|\Theta b\rangle=\langle a|b\rangle^*$ and the sign from differentiating with respect to $-\mathbf k$. This yields
\begin{equation}
A_{22}(-\mathbf k)=A_{11}(\mathbf k),\qquad A_{12}(-\mathbf k)=-A_{12}(\mathbf k).
\end{equation}
Writing $A=a_0+\mathbf a\cdot\boldsymbol\sigma$, with $\boldsymbol\sigma$ acting on the band index, I get an even $a_0$ and
\begin{equation}
\mathbf a(-\mathbf k)=-\mathbf a(\mathbf k).
\end{equation}
The scalar part commutes with everything, so
\begin{equation}
W=e^{i\int a_0dk_1}V,\qquad V=\mathcal P\exp\Big(i\int_{-\pi}^{\pi}\mathbf a\cdot\boldsymbol\sigma\,dk_1\Big)\in SU(2).
\end{equation}

On the line $k_2=0$ the vector $\mathbf a$ is odd in $k_1$. The same holds at $k_2=\pi$, since $-\pi$ and $\pi$ are equivalent in a periodic gauge. Cut the path into short steps with $\mathbf a_{-j}=-\mathbf a_j$ and absorb the step length into $\mathbf a_j$:
\begin{equation}
V=\cdots e^{i\mathbf a_2\cdot\boldsymbol\sigma}e^{i\mathbf a_1\cdot\boldsymbol\sigma}e^{-i\mathbf a_1\cdot\boldsymbol\sigma}e^{-i\mathbf a_2\cdot\boldsymbol\sigma}\cdots=1 .
\end{equation}
The factors cancel from the middle outwards, although they need not commute with one another. Hence $V(0)=V(\pi)=1$.

To read off $D$, I compare determinants: $\int a_0dk_1=\pi(x_1+x_2)+\pi m$ with an integer $m$. All terms are continuous in $k_2$, so $m$ is constant, and
\begin{equation}
\operatorname{tr}V=2(-1)^m\cos\pi(x_1-x_2).
\end{equation}
Equal traces at both ends mean equal cosines, so $D$ is even. A smooth periodic Kramers gauge therefore exists only if $\nu=0$.

For $\nu=1$ localisation itself survives. The traced Berry curvature is odd in $\mathbf k$ under $T$, so the total Chern number of the pair vanishes. By the classification theorem for complex vector bundles on a two-dimensional torus, a smooth periodic frame then exists. Its Wannier functions are localised, but by Problem 1 they cannot form a set that $T$ maps onto itself. The gauge breaks time reversal; the occupied space does not.

\subsection*{Problem 4: index of a model for the Bi(111) bilayer}

As a model of a Bi(111) bilayer I assume two triangular sublattices A and B that form a honeycomb in projection. Each site carries one spinful orbital, and the lower two bands are filled. The lattice vectors have length $a$ and enclose $60^\circ$; B sits at $(\mathbf a_1+\mathbf a_2)/3$ from A in the plane. The assumed Hamiltonian is $t>0$ times
\begin{equation}
H=\begin{pmatrix}\mathbf d\cdot\boldsymbol\tau&0\\0&\mathbf d'\cdot\boldsymbol\tau\end{pmatrix},\qquad
\mathbf d=(d_x,d_y,d_z),\quad \mathbf d'=(d_x,d_y,-d_z),
\end{equation}
with blocks for spin up and down, Pauli matrices $\boldsymbol\tau$ on (A, B), and
\begin{align}
d_x&=1+\cos k_1+\cos k_2,\qquad d_y=\sin k_1+\sin k_2,\\
d_z&=2r\,[\sin k_1-\sin k_2-\sin(k_1-k_2)].
\end{align}
The assumed ratio of spin-orbit to nearest-neighbour hopping is $r=0.1$. Find $\nu$.

\paragraph{Solution.} Under $\mathbf k\to-\mathbf k$, $d_x$ is even while $d_y$ and $d_z$ are odd, which gives $\Theta H(\mathbf k)\Theta^{-1}=H(-\mathbf k)$. The in-plane part $(d_x,d_y)$ vanishes at $(k_1,k_2)=\pm(2\pi/3,-2\pi/3)$ and nowhere else. There $d_z=\pm3\sqrt3\,r\neq0$, so $E=|\mathbf d|$ never vanishes and the filled pair is isolated.

Let $\mathbf n=\mathbf d/E=(\sin\theta\cos\varphi,\sin\theta\sin\varphi,\cos\theta)$. For spin up I take the lower state
\begin{equation}
u_\uparrow=\big(-\sin\tfrac\theta2,\ e^{i\varphi}\cos\tfrac\theta2\big),\qquad
i\langle u_\uparrow|\partial_1u_\uparrow\rangle=-\tfrac12(1+n_z)\,\partial_1\varphi .
\end{equation}
It is singular where $n_z=+1$. In the half zone $0\le k_2\le\pi$ the one zero of $(d_x,d_y)$ has $n_z=-1$, so the state is smooth there. With
\begin{equation}
J=d_x\partial_1d_y-d_y\partial_1d_x=1+\cos k_1+\cos(k_1-k_2)
\end{equation}
and $\partial_1\varphi=J/(E^2-d_z^2)$, the centre becomes
\begin{equation}
x_\uparrow(k_2)=-\frac1{2\pi}\int_{-\pi}^{\pi}\frac{J}{2E(E-d_z)}\,dk_1 .
\end{equation}
For spin down $n_z$ changes sign, and the state $(-e^{-i\varphi}\sin\frac{\theta'}2,\cos\frac{\theta'}2)$ with $\cos\theta'=-n_z$ is smooth in the same half zone. It gives $x_\downarrow=-x_\uparrow$.

Both end points can be done by hand. At $k_2=0$, $d_z=0$ and $d_x+id_y=2+e^{ik_1}$ does not wind around the origin, so $x_\uparrow=0$. At $k_2=\pi$, $d_x+id_y=e^{ik_1}$, so $\partial_1\varphi=1$, while $d_z=4r\sin k_1$ makes $n_z$ odd in $k_1$. Hence $x_\uparrow=-1/2$. In between I evaluate the integral:

\begin{center}
\begin{tabular}{lcc}
$k_2$ & $x_\uparrow$ & $x_\downarrow$\\ \hline
$0$ & $0$ & $0$\\
$\pi/4$ & -0.024 & 0.024\\
$\pi/2$ & -0.079 & 0.079\\
$3\pi/4$ & -0.269 & 0.269\\
$\pi$ & $-1/2$ & $1/2$
\end{tabular}
\end{center}

The centres leave $0$ together and arrive one cell apart, so
\begin{equation}
D=\big(-\tfrac12-\tfrac12\big)-0=-1,\qquad \nu=1 .
\end{equation}
The end points used $r$ only through $r\ne0$ in the gap condition, so the index is odd for every $r>0$ in this model. By Problem 3, its filled bands have no localised Kramers-paired Wannier functions.

For contrast, I replace the spin-orbit term by a staggered site energy, $d_z=d_z'=m>0$. Then $n_z>0$ throughout, and $u=(-e^{-i\varphi}\sin\frac\theta2,\cos\frac\theta2)$ is smooth over the whole zone. It satisfies $u^*(-\mathbf k)=u(\mathbf k)$. The frame $u_1=(u,0)$, $u_2=(0,-u)$ in (up, down) is therefore a smooth periodic Kramers gauge. Both spins have equal centres at every $k_2$, so $D=0$, as required.

\subsection*{Problem 5: localised functions of the odd model}

Construct localised Wannier functions for the filled bands of the bilayer model with $\nu=1$. Find their in-plane centres for an assumed lattice constant $a=4.5$~\AA, and show how $T$ is broken.

\paragraph{Solution.} I project two trial orbitals with opposite spin along $x$ on opposite sublattices:
\begin{equation}
t_1=\tfrac1{\sqrt2}(|A\uparrow\rangle+|A\downarrow\rangle),\qquad
t_2=\tfrac1{\sqrt2}(|B\uparrow\rangle-|B\downarrow\rangle).
\end{equation}
The projector has blocks $(1-\mathbf n\cdot\boldsymbol\tau)/2$ and $(1-\mathbf n'\cdot\boldsymbol\tau)/2$, with $\mathbf n'=(n_x,n_y,-n_z)$. In the diagonal overlaps $\langle t_i|P|t_i\rangle$ the $n_z$ terms of the two spins cancel. In $\langle t_1|P|t_2\rangle$ the in-plane terms cancel, because of the minus sign in $t_2$. Thus
\begin{equation}
\langle t_i|P(\mathbf k)|t_j\rangle=\tfrac12\delta_{ij},\qquad \chi_i(\mathbf k)=\sqrt2\,P(\mathbf k)\,t_i
\end{equation}
is an orthonormal frame of the filled space. It inherits smoothness and periodicity from $P$, so its Wannier functions $w_1,w_2$ are localised.

Next, the centres. Let $\langle\cdot\rangle$ be the zone average and $\rho^2=n_x^2+n_y^2$. The two B components of $\chi_1$ both equal $-(n_x+in_y)/2$, and its A components are real. The cell coordinate of $w_1$ along $\mathbf a_1$ is therefore
\begin{equation}
\langle i\chi_1^\dagger\partial_1\chi_1\rangle=-\tfrac12\langle\rho^2\partial_1\varphi\rangle=-\tfrac12\langle J/E^2\rangle .
\end{equation}
The map $(k_1,k_2)\to(-k_2,k_1-k_2)$ preserves $E$ and the integration measure, and cycles $\cos k_1,\cos k_2,\cos(k_1-k_2)$. These cosines thus have equal averages when divided by $E^2$. Since $d_x^2+d_y^2=3+2[\cos k_1+\cos k_2+\cos(k_1-k_2)]$, it follows that $\langle J/E^2\rangle=\langle\rho^2\rangle/3$.

The weight of $w_1$ on sublattice B is $\langle\rho^2\rangle/2$, here 0.459. Each B site lies $1/3$ beyond its cell origin along $\mathbf a_1$, so
\begin{equation}
\bar x_1=-\tfrac16\langle\rho^2\rangle+\tfrac13\cdot\tfrac12\langle\rho^2\rangle=0 .
\end{equation}
For $w_2$ the connection has the opposite sign and the B weight is $1-\langle\rho^2\rangle/2$, which gives $\bar x_2=1/3$. Exchanging $k_1$ and $k_2$ preserves $E$, so the coordinates along $\mathbf a_2$ are the same. In the plane, $w_1$ is centred on an A site and $w_2$ on a neighbouring B site, at the distance
\begin{equation}
\frac{|\mathbf a_1+\mathbf a_2|}3=\frac a{\sqrt3}=2.60\ \text{\AA}.
\end{equation}

Time reversal preserves position, so $Tw_1$ is centred on A as well and cannot be $w_2$. In the frame $\chi(\mathbf k)$,
\begin{equation}
\Theta\chi_1(-\mathbf k)=-n_z(\mathbf k)\,\chi_1(\mathbf k)-\big[n_x(\mathbf k)+in_y(\mathbf k)\big]\chi_2(\mathbf k).
\end{equation}
A Kramers gauge would have coefficients $0$ and $1$. Here the second coefficient vanishes at $(k_1,k_2)=\pm(2\pi/3,-2\pi/3)$, where $\Theta$ returns the first state instead of its partner. The filled bands of this bilayer model thus have localised Wannier functions on separate sites, and since $\nu=1$, no smooth periodic change of gauge can turn them into Kramers pairs.